**Mean lifetime of a Weibull population with slope 1.5**

For the survival law \(R(t)=\exp[-(t/\eta)^\beta]\) with \(\beta=1.5\), the mean lifetime is \(\eta\,\Gamma(5/3)=0.903\,\eta\), where \(\eta\) is the characteristic lifetime and \(\beta\) the slope. The program brackets \(\Gamma(5/3)\) between 0.902705 and 0.902887 with a finite sum and tail bounds, and asserts that separate numerical integrals of the two parts and the library value respect these bounds. It also asserts that the mean integrated from the probability density agrees with the formula. Random lifetimes test the mean, the median, the fraction failed at the mean and the standard error for 30 structures. Further assertions cover two other slopes, a population with varying line spacing, and the first failure among 1000 equal areas. For \(\eta=100\) h the output gives a mean of 90.3 h and a median of 78.3 h, and a spacing that varies from structure to structure with a standard deviation of 0.5 nm, but is uniform within each structure, raises the ratio of the mean to the 63.2 % time to 0.933 under the assumed field law. The factors for temperature and for conditions of use are computed from assumed acceleration laws, which the program does not test.

## Verification by program

```python
"""
Result under test: for Weibull lifetimes with survival
R(t) = exp(-(t/eta)**beta) and slope beta = 1.5,
mean lifetime = eta * Gamma(5/3) = 0.903 * eta.
eta  : characteristic lifetime (63.2 % failed), in hours
beta : Weibull slope, dimensionless
Gamma(5/3) is bracketed by elementary sums and bounds, then compared with
direct integration and with random lifetimes.
The example is a low-k dielectric under constant voltage stress.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma

beta = 1.5
eta = 100.0                      # h
a = 1.0 + 1.0 / beta             # argument of the gamma function
X = 5.0                          # point where the integral is split
n_terms = 16

# Elementary evaluation of the gamma function
terms = [X**a * np.exp(-X) / a]
for n in range(n_terms):
    terms.append(terms[-1] * X / (a + n + 1))
series_sum = sum(terms[:n_terms])
next_ratio = X / (a + n_terms + 1)
remainder_bound = terms[n_terms] / (1.0 - next_ratio)
tail_factor = X**(a - 1) * np.exp(-X)
tail_high = tail_factor * (1 + (a - 1) / X)
tail_low = tail_factor * (1 + (a - 1) / X - (a - 1) * (2 - a) / X**2)
gamma_low = series_sum + tail_low
gamma_high = series_sum + remainder_bound + tail_high


def gamma_integrand(x):
    return x**(a - 1) * np.exp(-x)


lower_part = quad(gamma_integrand, 0, X, epsabs=1e-12)[0]
upper_part = quad(gamma_integrand, X, 60, epsabs=1e-12)[0]
assert series_sum < lower_part < series_sum + remainder_bound
assert tail_low < upper_part < tail_high
assert gamma_low < gamma(a) < gamma_high
assert 0.9025 < gamma_low and gamma_high < 0.9035

# Mean and standard deviation directly from the probability density


def density(t):
    return beta / eta * (t / eta)**(beta - 1) * np.exp(-(t / eta)**beta)


mean = quad(lambda t: t * density(t), 0, 1200, epsabs=1e-9)[0]
mean_square = quad(lambda t: t * t * density(t), 0, 1200, epsabs=1e-7)[0]
survival_area = quad(lambda t: np.exp(-(t / eta)**beta), 0, 1200)[0]
std = np.sqrt(mean_square - mean**2)
assert eta * gamma_low < mean < eta * gamma_high
assert abs(mean - survival_area) < 1e-5
assert abs(mean - eta * gamma(a)) < 1e-5

# Random lifetimes: mean, median, failed fraction, error of a sample mean
rng = np.random.default_rng(12)
sample_size = 30
unit_lives = rng.weibull(beta, 1200000)
lives = eta * unit_lives
median = eta * np.log(2)**(1 / beta)
failed_at_mean = 1 - np.exp(-gamma(a)**beta)
standard_error = std / np.sqrt(sample_size)
group_means = lives.reshape(-1, sample_size).mean(axis=1)
assert abs(lives.mean() - mean) < 0.3
assert abs(np.median(lives) - median) < 0.4
assert abs(np.mean(lives < mean) - failed_at_mean) < 0.0025
assert abs(group_means.std() / standard_error - 1) < 0.02

# Sensitivity to the slope, by integrating the survival curve
slope_ratios = {}
for slope in (1.2, 1.8):
    value = quad(lambda u: np.exp(-u**slope), 0, 25, epsabs=1e-11)[0]
    assert abs(value - gamma(1 + 1 / slope)) < 1e-7
    slope_ratios[slope] = value

# Line-spacing variation with eta proportional to exp(-field_coeff * field)
voltage = 12.0                   # V
spacing = 30.0                   # nm
spacing_sigma = 0.5              # nm
field_coeff = 4.0                # cm/MV


def field_MV_cm(volts, nanometres):
    return volts / nanometres * 10.0     # 1 V/nm = 10 MV/cm


field = field_MV_cm(voltage, spacing)


def eta_at_spacing(s):
    return eta * np.exp(-field_coeff * (field_MV_cm(voltage, s) - field))


nodes, weights = np.polynomial.hermite.hermgauss(40)
weights = weights / np.sqrt(np.pi)
eta_nodes = eta_at_spacing(spacing + np.sqrt(2) * spacing_sigma * nodes)
mixed_mean = gamma(a) * np.sum(weights * eta_nodes)
mixed_t63 = brentq(
    lambda t: np.sum(weights * np.exp(-(t / eta_nodes)**beta)) - np.exp(-1),
    10, 500)
mixed_ratio = mixed_mean / mixed_t63
random_spacing = rng.normal(spacing, spacing_sigma, unit_lives.size)
mixed_lives = unit_lives * eta_at_spacing(random_spacing)
assert abs(mixed_lives.mean() - mixed_mean) < 0.4
assert abs(np.quantile(mixed_lives, 1 - np.exp(-1)) - mixed_t63) < 0.6

# Area: first failure among independent equal areas
areas = 1000
area_factor = areas**(1 / beta)
chain_mean = quad(lambda t: np.exp(-(t / eta)**beta)**areas, 0, 12,
                  epsabs=1e-10)[0]
assert abs(chain_mean * area_factor / mean - 1) < 1e-6

# Temperature error and conditions of use, under assumed acceleration laws
activation_eV = 0.7
test_K, use_K, offset_K = 398.0, 378.0, 2.0
use_voltage = 0.9
k_eV = Boltzmann / elementary_charge


def thermal_factor(cool, hot):
    return np.exp(activation_eV / k_eV * (1 / cool - 1 / hot))


offset_loss = 1 - 1 / thermal_factor(test_K, test_K + offset_K)
use_thermal = thermal_factor(use_K, test_K)
use_field = field_MV_cm(use_voltage, spacing)
use_field_factor = np.exp(field_coeff * (field - use_field))

print(f"Weibull slope: {beta:.1f}; gamma argument: {a:.6f}")
print(f"Split point X: {X:.0f}; terms summed: {n_terms}")
print(f"X^(5/3): {X**a:.6f}; X^(2/3): {X**(a-1):.6f}")
print(f"exp(-X): {np.exp(-X):.8f}")
for start in range(0, n_terms, 4):
    row = ", ".join(f"{v:.7f}" for v in terms[start:start + 4])
    print(f"Terms T{start} to T{start + 3}: {row}")
print(f"Sum of terms: {series_sum:.7f}")
print(f"First omitted term T16: {terms[n_terms]:.7f}")
print(f"Ratio T17/T16: {next_ratio:.4f}")
print(f"Bound on series remainder: {remainder_bound:.7f}")
print(f"Tail factor X^(2/3) exp(-X): {tail_factor:.7f}")
print(f"Tail lower bound: {tail_low:.7f}")
print(f"Tail upper bound: {tail_high:.7f}")
print(f"Gamma(5/3) lower bound: {gamma_low:.6f}")
print(f"Gamma(5/3) upper bound: {gamma_high:.6f}")
print(f"Gamma(5/3) library value: {gamma(a):.6f}")
print(f"Mean/eta from density integral: {mean / eta:.6f}")
print(f"Mean/eta to three digits: {mean / eta:.3f}")
print(f"Characteristic lifetime: {eta:.0f} h")
print(f"Mean lifetime: {mean:.1f} h = {mean / 24:.2f} days")
print(f"Median lifetime: {median:.1f} h")
print(f"Standard deviation: {std:.1f} h")
print(f"Fraction failed at eta: {100 * (1 - np.exp(-1)):.1f} %")
print(f"Fraction failed at mean: {100 * failed_at_mean:.1f} %")
print(f"Random lifetimes drawn: {lives.size}")
print(f"Mean of random lifetimes: {lives.mean():.2f} h")
for slope, value in slope_ratios.items():
    print(f"Mean/eta for slope {slope:.1f}: {value:.3f}")
print(f"Standard error, {sample_size} structures: {standard_error:.1f} h")
print(f"Stress: {voltage:.0f} V, {spacing:.0f} nm, {field:.1f} MV/cm")
print(f"Spacing standard deviation: {spacing_sigma:.1f} nm")
print(f"Field coefficient: {field_coeff:.1f} cm/MV")
print(f"Mean with spacing spread: {mixed_mean:.1f} h")
print(f"63.2 % time with spacing spread: {mixed_t63:.1f} h")
print(f"Their ratio: {mixed_ratio:.3f}")
print(f"Activation energy: {activation_eV:.1f} eV")
print(f"Test temperature: {test_K:.0f} K; offset: {offset_K:.0f} K")
print(f"Lifetime loss from hotter offset: {100 * offset_loss:.1f} %")
print(f"Equal areas in series: {areas}")
print(f"Lifetime reduction factor by area: {area_factor:.1f}")
print(f"Mean for the larger area: {chain_mean:.3f} h")
print(f"Use: {use_voltage:.1f} V, {use_field:.2f} MV/cm, {use_K:.0f} K")
print(f"Lifetime factor, temperature of use: {use_thermal:.2f}")
print(f"Lifetime factor, field of use: {use_field_factor:.1e}")
print("OK")
```

Output:

```
Weibull slope: 1.5; gamma argument: 1.666667
Split point X: 5; terms summed: 16
X^(5/3): 14.620089; X^(2/3): 2.924018
exp(-X): 0.00673795
Terms T0 to T3: 0.0591056, 0.1108231, 0.1511223, 0.1619168
Terms T4 to T7: 0.1428678, 0.1071508, 0.0698810, 0.0403159
Terms T8 to T11: 0.0208531, 0.0097749, 0.0041892, 0.0016536
Terms T12 to T15: 0.0006050, 0.0002062, 0.0000658, 0.0000197
Sum of terms: 0.8805510
First omitted term T16: 0.0000056
Ratio T17/T16: 0.2679
Bound on series remainder: 0.0000076
Tail factor X^(2/3) exp(-X): 0.0197019
Tail lower bound: 0.0221537
Tail upper bound: 0.0223288
Gamma(5/3) lower bound: 0.902705
Gamma(5/3) upper bound: 0.902887
Gamma(5/3) library value: 0.902745
Mean/eta from density integral: 0.902745
Mean/eta to three digits: 0.903
Characteristic lifetime: 100 h
Mean lifetime: 90.3 h = 3.76 days
Median lifetime: 78.3 h
Standard deviation: 61.3 h
Fraction failed at eta: 63.2 %
Fraction failed at mean: 57.6 %
Random lifetimes drawn: 1200000
Mean of random lifetimes: 90.23 h
Mean/eta for slope 1.2: 0.941
Mean/eta for slope 1.8: 0.889
Standard error, 30 structures: 11.2 h
Stress: 12 V, 30 nm, 4.0 MV/cm
Spacing standard deviation: 0.5 nm
Field coefficient: 4.0 cm/MV
Mean with spacing spread: 93.1 h
63.2 % time with spacing spread: 99.8 h
Their ratio: 0.933
Activation energy: 0.7 eV
Test temperature: 398 K; offset: 2 K
Lifetime loss from hotter offset: 9.7 %
Equal areas in series: 1000
Lifetime reduction factor by area: 100.0
Mean for the larger area: 0.903 h
Use: 0.9 V, 0.30 MV/cm, 378 K
Lifetime factor, temperature of use: 2.94
Lifetime factor, field of use: 2.7e+06
OK
```
